# Quantum Capacitance, Band-Edge Motion and the Limited Benefit of Higher Permittivity

## The decision

A gate-stack calculation may have to decide whether to raise the insulator's permittivity at fixed thickness. If channel charge is taken as insulator capacitance times gate voltage, doubling the permittivity doubles the charge. For the light-mass channel worked out below, it adds about 13%. The difference is decided by how the gate voltage divides between two tasks: supporting a field across the insulator and filling electron states in the channel.

Consider a channel so thin that no voltage is lost inside it. When the insulator capacitance greatly exceeds the quantum capacitance, almost every added millivolt then goes into filling states. The band edge then follows the gate. Higher permittivity can recover only the small voltage still lost across the insulator, so it adds little charge.

## Contribution 1: the insulator drop

Take a metal gate, an insulator of thickness $t$ and relative permittivity $\kappa$, and a thin channel. Source and drain contacts are grounded, so they hold the channel Fermi level $E_F$ fixed. There is no field behind the channel, no fixed charge, and for now no interface traps. The insulator capacitance per area is

$$C_{ox}=\frac{\kappa\varepsilon_0}{t}.$$

Let $e>0$ be the elementary charge and $Q>0$ the magnitude of the electron charge per area. Define $\phi$ so that $e\phi$ is the height of the Fermi level above the channel band edge. For a thin confined channel this edge is the bottom of the lowest subband. Positive $\phi$ means that the edge lies below $E_F$.

Count gate voltage $V$ from the value at which the edge of an uncharged channel would meet $E_F$. Without channel charge there is no voltage drop across the insulator, so $\phi=V$: a positive gate step lowers the electron energy by $e$ times that step. "Following the gate" therefore means moving down in energy as the gate voltage goes up.

With electrons present, the channel carries $-Q$ and the gate $+Q$. Gauss's law gives the insulator field $Q/(\kappa\varepsilon_0)$, and multiplication by $t$ gives the drop $Q/C_{ox}$. The channel misses this part of the gate voltage, so

$$V=\phi+\frac{Q(\phi)}{C_{ox}}. \tag{1}$$

The first term is the voltage used to fill the channel, and the second is the voltage lost in the insulator.

## Contribution 2: filling the channel

Confinement across the channel leaves motion in two directions. Assume one occupied subband with isotropic mass $m$ and energy $E=\hbar^2k^2/(2m)$ above its edge. In area $A$, each wave vector occupies an area $(2\pi)^2/A$ in $k$-space. Two spins give, per unit area,

$$\frac{2\pi k^2}{(2\pi)^2}=\frac{k^2}{2\pi}=\frac{mE}{\pi\hbar^2}$$

states below energy $E$. The density of states is the derivative,

$$D=\frac{m}{\pi\hbar^2},$$

which does not depend on energy. With Fermi occupation, the electron density is

$$n=D\int_0^\infty\frac{dE}{1+\exp[(E-e\phi)/kT]}.$$

An antiderivative of the integrand is $-kT\ln\{1+\exp[(e\phi-E)/kT]\}$. It vanishes at the upper limit, so the lower limit gives

$$Q=en=eD\,kT\ln\left(1+e^{e\phi/kT}\right).$$

The quantum capacitance is the charge added per volt of filling:

$$C_q=\frac{dQ}{d\phi}=\frac{e^2D}{1+e^{-e\phi/kT}}. \tag{2}$$

One factor $e$ comes from charge per electron, the other from converting voltage to energy. A low density of states means that the Fermi level must rise far above the band edge to accommodate a given charge. This costs voltage even when the insulator costs none.

Once $e\phi$ is several $kT$, $C_q$ is close to its largest value, $e^2D$. Well below threshold, where $\phi$ is negative, it is exponentially small.

## Why the two effects are one

Write $C_{ch}=dQ/d\phi$ for the channel capacitance. In the thin sheet $C_{ch}=C_q$, but the next steps need only a single-valued charge $Q(\phi)$. Differentiate equation (1) with respect to $V$ at fixed $\kappa$ and $t$:

$$1=\frac{d\phi}{dV}+\frac{C_{ch}}{C_{ox}}\frac{d\phi}{dV}.$$

Solving for the slope gives

$$\frac{d\phi}{dV}=\frac{C_{ox}}{C_{ox}+C_{ch}}. \tag{3}$$

It approaches one when $C_{ox}\gg C_{ch}$.

Now hold $V$ and $t$ fixed and change $\kappa$. The left side of (1) does not change, while both $Q$ and $C_{ox}$ do:

$$0=d\phi+\frac{dQ}{C_{ox}}-\frac{Q}{C_{ox}^2}\,dC_{ox}.$$

Replace $d\phi$ by $dQ/C_{ch}$ and move the last term across:

$$dQ\left(\frac1{C_{ch}}+\frac1{C_{ox}}\right)=\frac{Q}{C_{ox}}\,\frac{dC_{ox}}{C_{ox}}.$$

At fixed thickness $dC_{ox}/C_{ox}=d\kappa/\kappa$. Dividing by $Q$ and by the bracket yields

$$\frac{d\ln Q}{d\ln\kappa}=\frac{C_{ch}}{C_{ox}+C_{ch}}=1-\frac{d\phi}{dV}. \tag{4}$$

If the edge follows 90% of a small gate step, a 1% increase in permittivity adds 0.1% charge. Both statements measure the same remaining insulator drop.

Equation (4) concerns small changes. For an arbitrarily large increase, let $\kappa\to\infty$. The insulator drop vanishes, so $\phi$ rises to $V$ and the charge becomes $Q_\infty=Q(V)$, which is finite. The remaining gain is

$$Q_\infty-Q=\int_\phi^V C_{ch}(u)\,du\le C_{max}(V-\phi),$$

where $C_{max}$ is the largest channel capacitance in the interval. Equation (1) gives $V-\phi=Q/C_{ox}$, hence

$$\frac{Q_\infty-Q}{Q}\le\frac{C_{max}}{C_{ox}}. \tag{5}$$

If $C_{ch}$ is constant over the interval, this is an equality. If $C_{ox}$ is ten times $C_{max}$, at most 10% more charge is left to gain from permittivity. Charge still grows with gate voltage, at the rate

$$\frac{dQ}{dV}=C_{ch}\frac{d\phi}{dV}=\frac{C_{ox}C_{ch}}{C_{ox}+C_{ch}},$$

which tends to $C_{ch}$, not to zero, as $C_{ox}$ grows.

## Weighing the two terms in an example

The parameters are rough values for a thin InAs well under HfO$_2$: $m=0.04$ electron masses, $\kappa=20$, $t=2$ nm, and temperature 300 K. The gate is at $V=0.3$ V. The density of states is $1.671\times10^{13}$ eV$^{-1}$cm$^{-2}$, so

$$e^2D=2.68\ \mu\text{F/cm}^2,\qquad C_{ox}=8.85\ \mu\text{F/cm}^2.$$

Their ratio is 3.3. The insulator dominates only moderately, so following should be substantial but not one-to-one.

Equation (1), solved numerically for its root, gives $\phi=0.230$ V and an insulator drop of 0.070 V. The charge is therefore

$$Q=8.854\times0.06965=0.617\ \mu\text{C/cm}^2,$$

or $3.85\times10^{12}$ electrons/cm$^2$. The following slope is

$$\frac{d\phi}{dV}=\frac{8.85}{8.85+2.68}=0.77.$$

The local permittivity gain is the remaining 0.23% charge per 1% increase in $\kappa$.

A hand formula helps with larger changes. Since $e\phi$ is about nine times $kT$, the logarithm in $Q$ is nearly $e\phi/kT$, so $Q\simeq e^2D\,\phi$. Inserting $\phi=Q/(e^2D)$ in (1) gives

$$Q\simeq V\,\frac{C_{ox}\,e^2D}{C_{ox}+e^2D}.$$

Doubling $C_{ox}$ multiplies this by $2(C_{ox}+e^2D)/(2C_{ox}+e^2D)$. Subtracting one gives the fractional gain

$$\frac{e^2D}{2C_{ox}+e^2D}=\frac{2.68}{17.71+2.68}=13\%.$$

The next table keeps gate voltage, thickness and channel fixed. The higher permittivities explore the limit; they are not offered as values for HfO$_2$.

| $\kappa$ | $Q$ ($\mu$C/cm$^2$) | $d\phi/dV$ |
|---:|---:|---:|
| 3.9 | 0.315 | 0.39 |
| 10 | 0.501 | 0.62 |
| 20 | 0.617 | 0.77 |
| 40 | 0.698 | 0.87 |
| 80 | 0.747 | 0.93 |
| $\infty$ | 0.803 | 1.00 |

Going from 3.9 to 20 nearly doubles the charge, because the insulator initially takes most of the voltage. Beyond 20, even infinite permittivity adds just 30%, in agreement with $2.68/8.85$ from (5). At infinite $\kappa$ all 0.3 V fills states, and $2.677\times0.3=0.803\ \mu$C/cm$^2$ is what those states hold.

## Two contrasting limits

**An almost empty channel.** At $V=-0.1$ V the quantum capacitance is only 0.0545 $\mu$F/cm$^2$. Without interface traps, the slope is 0.994 for $\kappa=20$ and still 0.970 for $\kappa=3.9$. Close following does not by itself demonstrate a high-permittivity insulator: there may simply be too few electrons to screen the gate. At $V=0.3$ V, with the channel filled, the corresponding slopes are 0.77 and 0.39.

**A large density of states.** Keep the insulator and gate voltage, but raise the mass to one electron mass. Now $e^2D=66.9\ \mu$F/cm$^2$, well above $C_{ox}$. The numerical solution gives $Q=2.40\ \mu$C/cm$^2$ and a slope of 0.15. Doubling $\kappa$ adds 76% charge. The same insulator that leaves little to gain over a light channel leaves much to gain over a heavy one.

In the limit $C_{ch}\gg C_{ox}$, a tiny change in $\phi$ supplies the required charge. The edge is nearly pinned, and the charge added by a gate step is nearly proportional to $C_{ox}$. For a small change in permittivity, the criterion is thus the capacitance ratio at the operating point, not permittivity alone. For a large change, the growth of $C_{ch}$ as the channel fills also matters.

## Contribution 3: the finite well

A real well has thickness, so voltage is also lost between its gate-side interface and the electrons. Two edges must now be distinguished. Keep $e\phi$ for the Fermi-level height above the interface band edge, with the uncharged confinement energy subtracted. Let $e\phi_1$ be its height above the actual subband edge.

Let $z$ run from the interface at 0 to the back of the well at $L$, and let $N(z)$ be the fraction of electrons beyond $z$. With no field behind the well, Gauss's law gives the field $QN(z)/\varepsilon_s$, where $\varepsilon_s$ is the absolute permittivity of the channel. Relative to the interface, the electron potential energy is

$$U(z)=\frac{eQ}{\varepsilon_s}\int_0^zN(z')\,dz'.$$

The electron probability density is $-dN/dz$. To first order in charge, the subband shift is the average of $U$:

$$\Delta E_1=-\int_0^L\frac{dN}{dz}U\,dz=\int_0^LN\frac{dU}{dz}\,dz=\frac{eQ}{\varepsilon_s}\int_0^LN^2dz.$$

The boundary terms vanish because $U(0)=0$ and $N(L)=0$.

For hard walls the lowest-state density is $(2/L)\sin^2(\pi z/L)$. With $x=z/L$, integrating it from $x$ to 1 gives

$$N=1-x+\frac{\sin2\pi x}{2\pi}.$$

The integral of $(1-x)^2$ is $1/3$. Since $\int_0^1(1-x)\sin2\pi x\,dx=1/(2\pi)$, the cross term contributes $1/(2\pi^2)$. The squared sine contributes $1/(8\pi^2)$. Therefore

$$\int_0^LN^2dz=gL,\qquad g=\frac13+\frac5{8\pi^2}=0.397.$$

The shift divided by $e$ is $Q/C_w$, with $C_w=\varepsilon_s/(gL)$. The voltage now has three parts:

$$V=\phi_1+\frac Q{C_w}+\frac Q{C_{ox}},\qquad \phi=\phi_1+\frac Q{C_w}.$$

For constant $C_w$, differentiating the second relation with respect to $Q$ gives $1/C_{ch}=1/C_q+1/C_w$.

With $L=5$ nm and relative channel permittivity 15, $C_w=6.70\ \mu$F/cm$^2$. This is not much larger than $C_q$, so the correction matters. To include the deformation of the wave function, the Schrödinger and Poisson equations were solved together on a grid and iterated until the potential stopped changing. At $V=0.3$ V the interface-edge slope is 0.82, but the subband-edge slope is 0.59.

The interface follows better than in the sheet because a channel with an added series capacitance takes up less charge per volt. The subband follows worse because part of the interface motion is used inside the well. Equation (4) refers to the interface edge. Near one-to-one motion of the subband itself also requires $C_w\gg C_q$; no insulator can supply that condition.

## Contribution 4: a changing band mass

In a narrow-gap semiconductor the band flattens relative to a parabola as energy rises. A simple description is

$$E(1+\alpha E)=\frac{\hbar^2k^2}{2m}.$$

Here $E$ is measured from the subband edge and $k$ lies in the plane; confinement across the well keeps the constant mass $m$. The number of states per area below $E$ is still $k^2/(2\pi)$, now equal to $DE(1+\alpha E)$. Its derivative is $D(1+2\alpha E)$. For a well-filled channel, $C_q\simeq e^2D(1+2\alpha e\phi)$.

Take the rough value $\alpha=1.5$ eV$^{-1}$. In the thin-sheet model the charge rises to 0.764 $\mu$C/cm$^2$ at the same gate voltage. The insulator drop is $0.764/8.85=0.086$ V, leaving $\phi=0.214$ V. Thus

$$C_q\simeq2.68\,(1+2\times1.5\times0.214)=4.4\ \mu\text{F/cm}^2.$$

The slope falls to $8.85/(8.85+4.4)=0.67$. Doubling permittivity now adds 20%, because the channel can use recovered voltage more effectively.

## Contribution 5: the interfaces

Traps add charge that need not conduct. Assume $2\times10^{12}$ traps eV$^{-1}$cm$^{-2}$, uniform in energy and neutral when $\phi=0$. Their capacitance is $C_t=0.32\ \mu$F/cm$^2$, so the sheet slope becomes

$$\frac{8.85}{8.85+2.68+0.32}=0.75.$$

This trap density is low. At $10^{13}$ eV$^{-1}$cm$^{-2}$ the slope falls to 0.67 and doubling $\kappa$ adds 19% mobile charge. At the lower density, a low-permittivity interlayer has the larger effect on slope and charge. Adding 0.5 nm with permittivity 8 puts 14.2 $\mu$F/cm$^2$ in series with the high-permittivity layer. The total insulator capacitance falls to 5.45 $\mu$F/cm$^2$ and the slope to 0.67. Doubling $\kappa$ in the other layer adds 11%. Here the edge follows less closely and the benefit is also smaller, because increasing $\kappa$ leaves the interlayer drop in place. Equation (4) applies when the whole insulator capacitance is scaled, not one layer of it. With traps present, its $Q$ and $C_{ch}$ must include the trapped charge.

## Weighing the corrections

All rows use $V=0.3$ V and a main insulator with $\kappa=20$ and $t=2$ nm. The last column is the charge gain when that $\kappa$ doubles.

| Model | $Q$ ($\mu$C/cm$^2$) | Interface slope | Subband slope | Gain |
|:---|---:|---:|---:|---:|
| Thin sheet | 0.617 | 0.77 | 0.77 | 13% |
| Nonparabolic sheet | 0.764 | 0.67 | 0.67 | 20% |
| Finite well | 0.473 | 0.82 | 0.59 | 10% |
| Both | 0.539 | 0.78 | 0.49 | 13% |
| Sheet, traps | 0.600 | 0.75 | 0.75 | 14% |
| Sheet, interlayer | 0.539 | 0.67 | 0.67 | 11% |

At the low trap density assumed, nonparabolicity and well thickness are the main competing corrections. Together they nearly restore the simple model's permittivity gain, but this is a cancellation: the charge is lower and the subband follows only half of a small gate step.

Exchange between electrons changes the slope and the gain little, but it does change the charge. For an ideal sheet at zero temperature, integrating the repulsion $e^2/(2\varepsilon_s q)$ over the occupied disc, seen from a point on its edge, shifts the Fermi-level energy by

$$\mu_x=-\frac{e^2}{2\varepsilon_s}\frac{4k_F}{(2\pi)^2}=-\frac{e^2k_F}{2\pi^2\varepsilon_s},\qquad k_F=\sqrt{2\pi n}.$$

The factor $4k_F$ is the integral of the chord length $2k_F\cos\theta$ from $-\pi/2$ to $\pi/2$. Since $\mu_x\propto\sqrt n$, its derivative is $\mu_x/(2n)$. Compared with the filling cost $1/D$, this lowers $1/C_q$ by 6.5% and moves the sheet slope from 0.77 to 0.76. The shift itself is about $-30$ meV, so at $V=0.3$ V the sheet charge rises from 0.617 to about 0.68 $\mu$C/cm$^2$, more than the traps change it, while the gain from doubling $\kappa$ moves only from 13% to 14%. Finite thickness weakens the effect, to about $-22$ meV at the same density in the 5 nm well; correlation is omitted.

A second subband is negligible in this model. The hard-wall spacing is 1.13 eV; at half that spacing it would hold about $3\times10^{-7}$ of the sheet charge. A real well has a smaller spacing still: with nonparabolic confinement, rough bulk InAs parameters and 1.35 eV barriers it is about 0.4 eV, and the share rises to a few times $10^{-4}$, which remains negligible.

## What this means for a real stack

The example is a rough model of a thin InAs channel. Its mass is somewhat light for a 5 nm well, because confinement raises the in-plane mass in a narrow-gap semiconductor. With 0.05 electron masses, doubling $\kappa$ would add 16% in the thin-sheet model instead of 13%. A 2 nm layer of HfO$_2$ without an interlayer is also an aggressive choice. Real wells also have finite barriers, which let the wave function penetrate and reduce the level spacing; that penetration is not included. The assumption that fails most clearly is the thin parabolic sheet: replacing it by the nonparabolic well lowers the subband slope from 0.77 to 0.49. "Almost one-to-one" is therefore a limiting statement, not a description of this channel.

The insulator field is about 0.35 MV/cm, well below a rough HfO$_2$ breakdown field of 4 MV/cm. Tunnelling is the stronger constraint. For a barrier $B=2$ eV and insulator mass $m_i=0.15$ electron masses, the amplitude decays at rate $\gamma=\sqrt{2m_iB}/\hbar$. If the gate has empty states at the electrons' energy, an order-of-magnitude current is

$$J\sim Q\,\frac{E_1}{\pi\hbar}\,e^{-2\gamma t}.$$

Here $E_1=\pi^2\hbar^2/(2mL^2)$, and $E_1/(\pi\hbar)$ is the rate at which an electron crossing the well and back strikes the insulator. With $B$ counted from the electron's energy, this gives about $10^3$ A/cm$^2$ at 2 nm. The formula omits the wave-matching prefactor, about 4 here, and the in-plane motion. With both included the estimate is about $7\times10^3$ A/cm$^2$, or about $2\times10^4$ if $B$ is counted from the bulk band edge, $E_1$ lower. The charge calculation assumes that the contacts replace these electrons without an appreciable voltage drop.

Doubling both $\kappa$ and $t$ keeps $C_{ox}$ and the sheet charge unchanged, while the estimated leakage falls by four to five orders of magnitude, to about $10^{-2}$ A/cm$^2$ from the formula as written and to 0.1–1 A/cm$^2$ with the refinements above. If leakage limits the stack, and the barrier and insulator mass stay the same, extra permittivity is then worth more as added thickness than as added capacitance. This applies to a gate much longer than the insulator is thick; in a short transistor, fringing fields through a thicker insulator weaken the gate's control. A material with a lower barrier would give back part of that advantage, or all of it if the barrier is low enough.
